**Thermal grating on an opaque half-space: surface decay and diffusivity**

The program tests $T_1(0,t)=F_1e^{-\alpha q^2t}/(C\sqrt{\pi\alpha t})$, where $T_1$ is the cosine amplitude of the surface-temperature rise, $F_1$ that of the absorbed energy per area, $C$ the heat capacity per volume, $\alpha$ the diffusivity and $q$ the grating wavevector. A two-dimensional finite-volume calculation with unequal diffusivities asserts the grating amplitude, the uniform background and the heat balance; the largest relative deviation is 0.23%. Numerical Laplace inversion asserts the surface law and its instantaneous decay rate, and the printed deviation from the law is zero in double precision. Direct quadratures assert the formulas for finite deposition depth, pulse duration and spot size. For a 10 µm grating on tungsten with rough typical properties, the exponential time is 37 ns and the two decay rates are equal at 19 ns. From computed temperatures at 10 and 60 ns, the analysis with the square-root factor recovers the input diffusivity of 0.68 cm²/s, while a pure exponential gives 1.13 cm²/s. The output also gives rough sizes of neglected effects. Among them, the temperature dependence of the diffusivity lowers its local value at the surface crests by about 1% at 10 ns; this is a shift of the local property, not of the grating amplitude or of the fitted diffusivity.

## Numerical verification

```python
"""
Surface thermal grating on an opaque, insulated half-space.

Result under test, for t > 0:
    T1(0,t) = F1 / (C*sqrt(pi*alpha*t)) * exp(-alpha*q**2*t)
T1: cosine amplitude of the surface-temperature rise
F1: cosine amplitude of absorbed energy per area
C: heat capacity per volume; alpha: thermal diffusivity
q = 2*pi/period: grating wavevector; z: depth; t: time after the pulse

Internal units of the example: micrometre, nanosecond, kelvin.
Tungsten properties and experimental sizes are rough typical values.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.sparse import diags, identity, kron, lil_matrix
from scipy.sparse.linalg import expm_multiply
from scipy.special import erfcx


def grating_law(t, heat, alpha, q):
    """Surface amplitude; heat means F1/C."""
    return heat / np.sqrt(np.pi * alpha * t) * np.exp(-alpha * q**2 * t)


# ---- Full two-dimensional heat flow, with unequal diffusivities ----
alpha_x, alpha_z = 1.0, 0.5
nx, nz, dz = 48, 150, 0.04
dx = 2 * np.pi / nx
x = np.arange(nx) * dx
lap_x = lil_matrix((nx, nx))
for i in range(nx):
    lap_x[i, i] = -2 / dx**2
    lap_x[i, (i - 1) % nx] = 1 / dx**2
    lap_x[i, (i + 1) % nx] = 1 / dx**2
diagonal = -2 * np.ones(nz)
diagonal[[0, -1]] = -1
lap_z = diags([np.ones(nz - 1), diagonal, np.ones(nz - 1)],
              [-1, 0, 1]) / dz**2
generator = (kron(alpha_z * lap_z, identity(nx))
             + kron(identity(nz), alpha_x * lap_x.tocsr())).tocsr()
initial = np.zeros((nz, nx))
initial[0] = (1 + 0.8 * np.cos(x)) / dz
grid_errors = []
for t in (0.2, 0.8, 1.6):
    field = expm_multiply(generator * t, initial.ravel()).reshape(nz, nx)
    amplitude = 2 * field @ np.cos(x) / nx
    background = field[0].mean()
    law = 0.8 * np.exp(-alpha_x * t) / np.sqrt(np.pi * alpha_z * t)
    flat = 1 / np.sqrt(np.pi * alpha_z * t)
    heat_left = 0.8 * np.exp(-alpha_x * t)
    grid_errors += [abs(amplitude[0] / law - 1),
                    abs(background / flat - 1),
                    abs(amplitude.sum() * dz / heat_left - 1)]
# The tolerance covers second-order errors of the finite grid.
assert max(grid_errors) < 5e-3

# ---- Tungsten example: rough typical inputs ----
k_w = 1.7              # W/(cm K)
c_w = 2.5              # J/(cm3 K)
period = 10.0         # um
fluence = 2.0         # mJ/cm2, both mean and cosine amplitude
pulse_fwhm = 0.5      # ns
optical_depth = 0.020 # um
spot_radius = 100.0   # um, intensity 1/e2 radius
alpha_cm = k_w / c_w
alpha = alpha_cm * 0.1              # um2/ns
q = 2 * np.pi / period             # 1/um
heat = fluence * 1e-3 / c_w * 1e4   # K um
rate = alpha * q**2                # 1/ns
sigma = pulse_fwhm / (2 * np.sqrt(2 * np.log(2)))

# ---- Laplace solution from the heat flux at the surface ----
k_air, c_air = 2.6e-4, 1.2e-3       # W/(cm K), J/(cm3 K)
alpha_air = k_air / c_air * 0.1


def laplace_temperature(t, with_air=False):
    def transform(p):
        loss = alpha * mp.sqrt(q**2 + p / alpha)
        if with_air:
            loss += alpha * k_air / k_w * mp.sqrt(q**2 + p / alpha_air)
        return heat / loss
    return float(mp.invertlaplace(transform, t, method='talbot'))


laplace_error = 0.0
for t in (2.0, 10.0, 60.0):
    numeric = laplace_temperature(t)
    laplace_error = max(laplace_error,
                        abs(numeric / grating_law(t, heat, alpha, q) - 1))
    step = 0.01 * t
    slope = -(np.log(laplace_temperature(t + step))
              - np.log(laplace_temperature(t - step))) / (2 * step)
    assert abs(slope / (rate + 1 / (2 * t)) - 1) < 2e-4
assert laplace_error < 1e-6


# ---- Finite deposition depth: integrate the diffusion kernel ----
def depth_factor(t, depth):
    return erfcx(np.sqrt(alpha * t) / depth) / depth


for depth, t in ((0.3, 1.0), (0.3, 10.0), (optical_depth, 10.0)):
    direct = quad(lambda y: np.exp(-y - (depth * y)**2 / (4 * alpha * t)),
                  0, 40, epsabs=1e-12, epsrel=1e-11)[0]
    direct /= np.sqrt(np.pi * alpha * t)
    assert abs(direct / depth_factor(t, depth) - 1) < 1e-8
t_early, t_late = 10.0, 60.0
depth_change = (depth_factor(t_early, optical_depth)
                * np.sqrt(np.pi * alpha * t_early) - 1)
depth_estimate = -optical_depth**2 / (2 * alpha * t_early)
assert abs(depth_change / depth_estimate - 1) < 0.01


# ---- Finite pulse duration: average over arrival times ----
def pulse(s):
    return np.exp(-s**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


pulse_average = quad(
    lambda s: pulse(s) * grating_law(t_early - s, heat, alpha, q),
    -8 * sigma, 8 * sigma, epsabs=1e-12, epsrel=1e-11)[0]
pulse_change = pulse_average / grating_law(t_early, heat, alpha, q) - 1
pulse_estimate = sigma**2 / 2 * (3 / (4 * t_early**2)
                                 + rate / t_early + rate**2)
assert abs(pulse_change / pulse_estimate - 1) < 0.02


# ---- Finite Gaussian spot: integrate the lateral heat kernel ----
def spot_factor(t, width):
    a = 2 * alpha * t / width**2
    return np.exp(rate * t * a / (1 + a)) / (1 + a)


def spot_integral(t, width):
    spread = np.sqrt(2 * alpha * t)

    def kernel(y):
        return (np.exp(-y**2 / 2 - (spread * y)**2 / (2 * width**2))
                / np.sqrt(2 * np.pi))
    along = quad(lambda y: kernel(y) * np.cos(q * spread * y), -10, 10,
                 epsabs=1e-12, epsrel=1e-11)[0]
    across = quad(kernel, -10, 10, epsabs=1e-12, epsrel=1e-11)[0]
    return along * across * np.exp(rate * t)


spot_width = spot_radius / 2
for width in (5.0, spot_width):
    assert abs(spot_integral(t_late, width)
               / spot_factor(t_late, width) - 1) < 1e-8
spot_change = spot_integral(t_late, spot_width) - 1


# ---- Temperatures with both finite pulse and finite optical depth ----
def finite_temperature(t, lateral_rate):
    lower = np.sqrt(max(0.0, t - 8 * sigma))
    upper = np.sqrt(t + 8 * sigma)

    def integrand(v):
        return (2 * v * pulse(t - v**2) * depth_factor(v**2, optical_depth)
                * np.exp(-lateral_rate * v**2))
    return heat * quad(integrand, lower, upper, limit=200,
                       epsabs=1e-11, epsrel=1e-10)[0]


temp_early = finite_temperature(t_early, rate)
temp_late = finite_temperature(t_late, rate)
log_ratio = np.log(temp_early / temp_late)
interval = t_late - t_early
alpha_exp = log_ratio / (q**2 * interval)
alpha_fit = ((log_ratio - 0.5 * np.log(t_late / t_early))
             / (q**2 * interval))
expected_bias = np.log(t_late / t_early) / (2 * q**2 * interval)
assert abs(alpha_fit / alpha - 1) < 5e-3
assert abs((alpha_exp - alpha) / expected_bias - 1) < 5e-3

# ---- Sizes of other neglected effects ----
air_change = (laplace_temperature(t_early, True)
              / laplace_temperature(t_early) - 1)
coupling = 2e11                  # W/(cm3 K), rough electron-phonon value
coupling_length = np.sqrt(k_w / coupling) * 1e4   # um
coupling_size = coupling_length**2 / (2 * alpha * t_early)
mean_free_path = 0.020           # um, rough electron value
alpha_slope = -1e-3              # 1/K, rough relative change of alpha
crest_early = temp_early + finite_temperature(t_early, 0.0)
peak_times = np.linspace(-0.5, 2.0, 101)
crest_values = [finite_temperature(t, 0.0) + finite_temperature(t, rate)
                for t in peak_times]
peak_rise = max(crest_values)

# ---- Results ----
print("INPUTS: bcc tungsten, rough typical values")
print(f"Thermal conductivity: {k_w:.2f} W/(cm K)")
print(f"Volumetric heat capacity: {c_w:.2f} J/(cm3 K)")
print(f"Grating period: {period:.1f} um")
print(f"Absorbed fluence, mean and cosine amplitude: {fluence:.1f} mJ/cm2")
print(f"Pulse full width at half maximum: {pulse_fwhm:.2f} ns")
print(f"Optical depth: {optical_depth * 1000:.0f} nm")
print(f"Spot 1/e2 intensity radius: {spot_radius:.0f} um")
print("DERIVED VALUES")
print(f"Diffusivity: {alpha_cm:.4f} cm2/s = {alpha_cm * 1e-4:.3e} m2/s")
print(f"Grating wavevector: {q:.5f} 1/um")
print(f"F1/C: {heat:.3f} K um")
print(f"Exponential rate alpha*q^2: {rate:.5f} 1/ns")
print(f"Exponential time: {1 / rate:.2f} ns")
print(f"Equal-rate crossover time: {1 / (2 * rate):.2f} ns")
print("SURFACE AMPLITUDE: ideal law; finite pulse and optical depth")
for t in (5.0, 10.0, 20.0, 40.0, 60.0, 100.0):
    print(f"t = {t:.0f} ns: {grating_law(t, heat, alpha, q):.4f} K; "
          f"{finite_temperature(t, rate):.4f} K")
print("DIFFUSIVITY FROM FINITE-PULSE TEMPERATURES")
print(f"Two delays: {t_early:.0f} ns and {t_late:.0f} ns")
print(f"Logarithm of temperature ratio: {log_ratio:.5f} (no unit)")
print(f"With square-root factor: {alpha_fit * 10:.4f} cm2/s")
print(f"With pure exponential: {alpha_exp * 10:.4f} cm2/s")
print(f"Pure-exponential excess: {100 * (alpha_exp / alpha - 1):.1f} %")
print("NEGLECTED EFFECTS")
print(f"Pulse duration, amplitude at 10 ns: {100 * pulse_change:.4f} %")
print(f"Optical depth, amplitude at 10 ns: {100 * depth_change:.4f} %")
print(f"Air conduction, amplitude at 10 ns: {100 * air_change:.4f} %")
print(f"Finite spot, amplitude at 60 ns: {100 * spot_change:.4f} %")
print(f"Electron-phonon coupling, rough: {coupling:.1e} W/(cm3 K)")
print(f"Electron-phonon length: {coupling_length * 1000:.1f} nm")
print(f"Its depth-correction scale at 10 ns: {100 * coupling_size:.4f} %")
print(f"Electron mean free path, rough: {mean_free_path * 1000:.0f} nm")
print(f"q times mean free path: {q * mean_free_path:.5f} (no unit)")
print(f"Peak crest temperature rise: {peak_rise:.1f} K")
print(f"Crest temperature rise at 10 ns: {crest_early:.2f} K")
print(f"Relative diffusivity slope, rough: {100 * alpha_slope:.2f} %/K")
print(f"Diffusivity shift at peak: {100 * alpha_slope * peak_rise:.2f} %")
print(f"Diffusivity shift at 10 ns: {100 * alpha_slope * crest_early:.2f} %")
print("NUMERICAL CHECKS")
print(f"Largest 2D-grid deviation: {100 * max(grid_errors):.3f} %")
print(f"Largest Laplace-inversion deviation: {laplace_error:.1e} (no unit)")
print("PASS")
```

Running it gives:

```
INPUTS: bcc tungsten, rough typical values
Thermal conductivity: 1.70 W/(cm K)
Volumetric heat capacity: 2.50 J/(cm3 K)
Grating period: 10.0 um
Absorbed fluence, mean and cosine amplitude: 2.0 mJ/cm2
Pulse full width at half maximum: 0.50 ns
Optical depth: 20 nm
Spot 1/e2 intensity radius: 100 um
DERIVED VALUES
Diffusivity: 0.6800 cm2/s = 6.800e-05 m2/s
Grating wavevector: 0.62832 1/um
F1/C: 8.000 K um
Exponential rate alpha*q^2: 0.02685 1/ns
Exponential time: 37.25 ns
Equal-rate crossover time: 18.63 ns
SURFACE AMPLITUDE: ideal law; finite pulse and optical depth
t = 5 ns: 6.7683 K; 6.7699 K
t = 10 ns: 4.1848 K; 4.1846 K
t = 20 ns: 2.2624 K; 2.2623 K
t = 40 ns: 0.9351 K; 0.9351 K
t = 60 ns: 0.4463 K; 0.4463 K
t = 100 ns: 0.1181 K; 0.1181 K
DIFFUSIVITY FROM FINITE-PULSE TEMPERATURES
Two delays: 10 ns and 60 ns
Logarithm of temperature ratio: 2.23812 (no unit)
With square-root factor: 0.6800 cm2/s
With pure exponential: 1.1338 cm2/s
Pure-exponential excess: 66.7 %
NEGLECTED EFFECTS
Pulse duration, amplitude at 10 ns: 0.0246 %
Optical depth, amplitude at 10 ns: -0.0294 %
Air conduction, amplitude at 10 ns: -0.0220 %
Finite spot, amplitude at 60 ns: 0.1984 %
Electron-phonon coupling, rough: 2.0e+11 W/(cm3 K)
Electron-phonon length: 29.2 nm
Its depth-correction scale at 10 ns: 0.0625 %
Electron mean free path, rough: 20 nm
q times mean free path: 0.01257 (no unit)
Peak crest temperature rise: 70.2 K
Crest temperature rise at 10 ns: 9.66 K
Relative diffusivity slope, rough: -0.10 %/K
Diffusivity shift at peak: -7.02 %
Diffusivity shift at 10 ns: -0.97 %
NUMERICAL CHECKS
Largest 2D-grid deviation: 0.229 %
Largest Laplace-inversion deviation: 0.0e+00 (no unit)
PASS
```
